# Flat-band shift from electrons trapped in a silicon dioxide film: a program that tests the result

```python
"""
Result under test: a sheet of N trapped electrons per area in an oxide, at
distance x from the gate, shifts the flat-band voltage by + q N x / eps_ox.
q: elementary charge; eps_ox: oxide permittivity.
Independent road: solve the nonlinear Poisson equation through oxide and
p-type silicon, and search for the gate voltage that gives a prescribed
surface potential, with and without the trapped electrons.
Gate voltage is relative to the flat-band voltage of the uncharged oxide.
All internal quantities are in SI units.
"""
import numpy as np
from scipy.constants import e as q, epsilon_0, k as k_B
from scipy.linalg import solve_banded
from scipy.optimize import brentq

nm = 1e-9
per_cm2 = 1e4
per_cm3 = 1e6

# Inputs of the exercise
N_trap = 1e12 * per_cm2
x_trap = 5 * nm
kappa_ox = 3.9
eps_ox = kappa_ox * epsilon_0

# Round model parameters of the capacitor used for the numerical check
t_ox = 12 * nm
kappa_si = 11.7
eps_si = kappa_si * epsilon_0
temperature = 300.0
V_th = k_B * temperature / q
holes_bulk = 1e17 * per_cm3
n_intrinsic = 1e10 * per_cm3
electrons_bulk = n_intrinsic**2 / holes_bulk
si_depth = 400 * nm


def solve_stack(V_gate, thickness, density, position):
    """Return grid, potential and interface index for one gate voltage."""
    n_ox = int(round(thickness / (0.25 * nm)))
    grid_ox = np.linspace(0, thickness, n_ox + 1)
    grid_si = thickness + si_depth * np.linspace(0, 1, 121)**2
    grid = np.concatenate([grid_ox, grid_si[1:]])
    h = np.diff(grid)
    in_si = np.arange(len(h)) >= n_ox
    coupling = np.where(in_si, eps_si, eps_ox) / h
    si_length = np.where(in_si, h, 0.0)
    si_volume = 0.5 * (si_length[:-1] + si_length[1:])
    sheet = np.zeros(len(grid))
    sheet[np.argmin(abs(grid - position))] = -q * density
    phi = np.zeros(len(grid))
    phi[0] = V_gate
    for _ in range(2000):
        u = phi[1:-1] / V_th
        p = holes_bulk * np.exp(-u)
        n = electrons_bulk * np.exp(u)
        rho = q * (p - holes_bulk - n + electrons_bulk)
        flux = coupling * np.diff(phi)
        residual = np.diff(flux) + rho * si_volume + sheet[1:-1]
        bands = np.zeros((3, len(u)))
        bands[0, 1:] = coupling[1:-1]
        bands[1] = -(coupling[:-1] + coupling[1:])
        bands[1] -= q * (p + n) / V_th * si_volume
        bands[2, :-1] = coupling[1:-1]
        step = solve_banded((1, 1), bands, -residual)
        # Limit the change in silicon to one thermal voltage per iteration
        largest = np.max(abs(step[n_ox - 1:]))
        phi[1:-1] += step * min(1.0, V_th / max(largest, 1e-30))
        if np.max(abs(step)) < 1e-10:
            return grid, phi, n_ox
    raise RuntimeError("Poisson iteration did not converge")


def gate_voltage(phi_surface, thickness, density, position):
    """Gate voltage that produces the prescribed surface potential."""
    def mismatch(V):
        _, phi, i_surface = solve_stack(V, thickness, density, position)
        return phi[i_surface] - phi_surface
    return brentq(mismatch, -2.0, 3.0, xtol=1e-11)


def numerical_shift(phi_surface, thickness, density, position):
    charged = gate_voltage(phi_surface, thickness, density, position)
    empty = gate_voltage(phi_surface, thickness, 0.0, position)
    return charged - empty


# Derived formula
shift = q * N_trap * x_trap / eps_ox
field = q * N_trap / eps_ox
tol = 1e-7  # volts; covers the iteration and root-search tolerances

# Flat-band shift, and its independence of the oxide thickness
shift_num = numerical_shift(0.0, t_ox, N_trap, x_trap)
t_thick = 20 * nm
shift_thick = numerical_shift(0.0, t_thick, N_trap, x_trap)
assert abs(shift_num - shift) < tol
assert abs(shift_thick - shift) < tol

# The same shift away from flat band: accumulation and depletion
phi_acc, phi_dep = -0.1, 0.3
shift_acc = numerical_shift(phi_acc, t_ox, N_trap, x_trap)
shift_dep = numerical_shift(phi_dep, t_ox, N_trap, x_trap)
assert abs(shift_acc - shift) < tol
assert abs(shift_dep - shift) < tol

# Only the product of density and distance matters
shift_product = numerical_shift(0.0, t_ox, 2 * N_trap, x_trap / 2)
assert abs(shift_product - shift) < tol

# Charge at the silicon interface, and charge 5 nm from the silicon
C_ox = eps_ox / t_ox
shift_interface = numerical_shift(0.0, t_ox, N_trap, t_ox)
shift_wrong_side = numerical_shift(0.0, t_ox, N_trap, t_ox - x_trap)
assert abs(shift_interface - q * N_trap / C_ox) < tol
assert abs(shift_wrong_side - field * (t_ox - x_trap)) < tol

# Fields on the two sides of the sheet at the flat-band gate voltage
V_flat = gate_voltage(0.0, t_ox, N_trap, x_trap)
grid, phi, i_surface = solve_stack(V_flat, t_ox, N_trap, x_trap)
i_sheet = np.argmin(abs(grid - x_trap))
field_gate_side = (phi[0] - phi[i_sheet]) / grid[i_sheet]
field_si_side = ((phi[i_sheet] - phi[i_surface])
                 / (grid[i_surface] - grid[i_sheet]))
gate_charge = eps_ox * (phi[0] - phi[1]) / (grid[1] - grid[0])
assert abs(field_gate_side / field - 1) < 1e-6
assert abs(field_si_side / field) < 1e-6
assert abs(gate_charge / (q * N_trap) - 1) < 1e-6

# Electrons bend the bands when the gate stays at the old flat-band voltage
_, phi_old, i_old = solve_stack(0.0, t_ox, N_trap, x_trap)
phi_s_old = phi_old[i_old]
assert phi_s_old < -1e-3

print("INPUTS")
print(f"trapped electron density: {N_trap / per_cm2:.2e} cm^-2")
print(f"distance from gate: {x_trap / nm:.1f} nm")
print(f"distance from gate: {x_trap * 100:.1e} cm")
print(f"relative permittivity of SiO2: {kappa_ox:.1f}")
print(f"elementary charge: {q:.4e} C")
print(f"vacuum permittivity: {epsilon_0 / 100:.4e} F/cm")
print("FORMULA")
print(f"sheet charge: {-q * N_trap / per_cm2:.4e} C/cm^2")
print(f"oxide permittivity: {eps_ox / 100:.4e} F/cm")
print(f"gate-to-sheet capacitance: {eps_ox / x_trap * 100:.4f} uF/cm^2")
print(f"field between gate and sheet: {field / 1e8:.4f} MV/cm")
print(f"flat-band shift: {shift:+.4f} V")
print(f"flat-band shift: {shift * 1000:+.1f} mV")
print(f"mean electron spacing: {N_trap**-0.5 / nm:.1f} nm")
print("MODEL CAPACITOR")
print(f"oxide thickness: {t_ox / nm:.1f} nm")
print(f"thicker oxide for comparison: {t_thick / nm:.1f} nm")
print(f"hole density in silicon bulk: {holes_bulk / per_cm3:.1e} cm^-3")
print(f"intrinsic density: {n_intrinsic / per_cm3:.1e} cm^-3")
print(f"relative permittivity of silicon: {kappa_si:.1f}")
print(f"temperature: {temperature:.0f} K")
print("POISSON SOLUTION")
print(f"flat-band shift: {shift_num:+.4f} V")
print(f"flat-band shift, thicker oxide: {shift_thick:+.4f} V")
print(f"shift at surface potential {phi_acc:+.1f} V: {shift_acc:+.4f} V")
print(f"shift at surface potential {phi_dep:+.1f} V: {shift_dep:+.4f} V")
print(f"shift, doubled density at half distance: {shift_product:+.4f} V")
print(f"field on gate side of sheet: {field_gate_side / 1e8:.4f} MV/cm")
print(f"field on silicon side of sheet: {abs(field_si_side) / 1e8:.4f} MV/cm")
print(f"gate charge at flat band: {gate_charge / per_cm2:+.4e} C/cm^2")
print(f"surface potential at old flat-band voltage: {phi_s_old:+.4f} V")
print("TYPICAL ERRORS")
print(f"full oxide capacitance: {C_ox * 100:.4f} uF/cm^2")
print(f"shift if charge were at silicon interface: {shift_interface:+.4f} V")
print(f"shift if 5 nm were taken from silicon: {shift_wrong_side:+.4f} V")
print("checks complete")
```

Running it gives:

```
INPUTS
trapped electron density: 1.00e+12 cm^-2
distance from gate: 5.0 nm
distance from gate: 5.0e-07 cm
relative permittivity of SiO2: 3.9
elementary charge: 1.6022e-19 C
vacuum permittivity: 8.8542e-14 F/cm
FORMULA
sheet charge: -1.6022e-07 C/cm^2
oxide permittivity: 3.4531e-13 F/cm
gate-to-sheet capacitance: 0.6906 uF/cm^2
field between gate and sheet: 0.4640 MV/cm
flat-band shift: +0.2320 V
flat-band shift: +232.0 mV
mean electron spacing: 10.0 nm
MODEL CAPACITOR
oxide thickness: 12.0 nm
thicker oxide for comparison: 20.0 nm
hole density in silicon bulk: 1.0e+17 cm^-3
intrinsic density: 1.0e+10 cm^-3
relative permittivity of silicon: 11.7
temperature: 300 K
POISSON SOLUTION
flat-band shift: +0.2320 V
flat-band shift, thicker oxide: +0.2320 V
shift at surface potential -0.1 V: +0.2320 V
shift at surface potential +0.3 V: +0.2320 V
shift, doubled density at half distance: +0.2320 V
field on gate side of sheet: 0.4640 MV/cm
field on silicon side of sheet: 0.0000 MV/cm
gate charge at flat band: +1.6022e-07 C/cm^2
surface potential at old flat-band voltage: -0.0468 V
TYPICAL ERRORS
full oxide capacitance: 0.2878 uF/cm^2
shift if charge were at silicon interface: +0.5568 V
shift if 5 nm were taken from silicon: +0.3248 V
checks complete
```
